# Locating a Slab's Bulk Reference Potential with a One-Period Running Average: a numerical check

```python
"""
Running average of a slab's planar-averaged electrostatic potential phi(z).

Result under test: if phi repeats with period d inside the slab, then
    phibar(z) = (1/d) * integral of phi from z-d/2 to z+d/2
has no lattice harmonics and is constant there. For a slab of neutral,
dipole-free F-Ca-F trilayers of spherical ions its height above vacuum is
    phibar = e/(2 eps0 Omega) * [ 2 (d/4)^2 + (sum of <r^2>)/3 ],
Omega = volume per formula unit, <r^2> summed over all electrons of the ions.

Example: CaF2(111), density = superposed free Hartree-Fock ions.
Internal units: hartree atomic units; output in nm and V.
"""
import numpy as np
from scipy import constants as const
from scipy.interpolate import CubicSpline, make_interp_spline
from pyscf import gto, scf, dft

VOLT = const.physical_constants["Hartree energy in eV"][0]
NM = const.physical_constants["Bohr radius"][0] * 1e9

lattice = 0.546 / NM                 # rough lattice constant of CaF2
d = lattice / np.sqrt(3)             # repeat distance along [111]
area = lattice**2 * np.sqrt(3) / 4   # surface cell
bond = lattice * np.sqrt(3) / 4      # Ca-F distance


def solve_ion(symbol, charge, basis, sphere=None, field=0.0):
    """Closed-shell HF ion; optional shell of charge +1 and uniform field."""
    mol = gto.M(atom=symbol + " 0 0 0", charge=charge, basis=basis, verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-11
    core = mf.get_hcore()
    if sphere is not None:
        grid = dft.gen_grid.Grids(mol)
        grid.level = 4
        grid.build()
        ao = mol.eval_gto("GTOval", grid.coords)
        radius = np.linalg.norm(grid.coords, axis=1)
        well = -grid.weights / np.maximum(radius, sphere)
        core = core + ao.T @ (well[:, None] * ao)
    z_matrix = mol.intor("int1e_r")[2]
    core = core + field * z_matrix
    mf.get_hcore = lambda *args: core
    mf.kernel()
    assert mf.converged
    dm = mf.make_rdm1()
    return {"mol": mol, "dm": dm, "Z": int(mol.atom_charge(0)),
            "electrons": mol.nelectron,
            "r2": float(np.sum(dm * mol.intor("int1e_r2"))),
            "dipole": -float(np.sum(dm * z_matrix))}


def density(ion, points):
    ao = ion["mol"].eval_gto("GTOval", points)
    return np.einsum("pi,ij,pj->p", ao, ion["dm"], ao)


def add_planar_density(ion):
    """Electrons per unit length along z, from the spherical density."""
    r = np.concatenate([[0.0], np.geomspace(1e-5, 30.0, 4000)])
    along_z = np.zeros((r.size, 3))
    along_z[:, 2] = r
    n = density(ion, along_z)
    diagonal = np.repeat(r[:, None], 3, axis=1) / np.sqrt(3)
    assert np.max(np.abs(density(ion, diagonal) - n) * r**2) < 1e-4
    primitive = CubicSpline(r, r * n).antiderivative()
    total = primitive(30.0)
    ion["planar"] = lambda z: 2 * np.pi * (total - primitive(np.abs(z)))


def slab_potential(ca, f, trilayers, per_period, outward=0):
    """Finite-difference Poisson solution, zero in the left vacuum (V).
    outward = grid steps by which both outermost F planes are moved out."""
    step = d / per_period
    half = (trilayers + 10) * per_period // 2
    z = (np.arange(2 * half + 1) - half) * step
    charge = np.zeros(z.size)
    reach = int(4.5 * per_period)
    clouds = {}
    for name, ion in (("Ca", ca), ("F", f)):
        cloud = ion["planar"](np.arange(-reach, reach + 1) * step) * step
        assert abs(cloud.sum() / ion["electrons"] - 1) < 1e-3
        clouds[name] = cloud * ion["electrons"] / cloud.sum()
    last = trilayers // 2
    quarter = per_period // 4
    for k in range(-last, last + 1):
        up = quarter + (outward if k == last else 0)
        down = -quarter - (outward if k == -last else 0)
        for name, ion, offset in (("Ca", ca, 0), ("F", f, up), ("F", f, down)):
            c = half + k * per_period + offset
            charge[c] += ion["Z"]
            charge[c - reach:c + reach + 1] -= clouds[name]
    field = 4 * np.pi / area * np.cumsum(charge)
    phi = np.concatenate([[0.0], -step * np.cumsum(field[:-1])]) * VOLT
    return z, phi


def running_average(z, phi, window):
    integral = make_interp_spline(z, phi, k=1).antiderivative()
    return lambda x: (integral(x + window / 2) - integral(x - window / 2)) / window


def moment_level(r2_ca, r2_f, scale=1.0):
    """Closed formula for the level; scale multiplies the lattice constant."""
    volume = area * d * scale**3
    second = 2 * (d * scale / 4)**2 + (r2_ca + 2 * r2_f) / 3
    return 2 * np.pi / volume * second * VOLT


# ---------- ions and slab ----------
ca = solve_ion("Ca", 2, "def2-qzvp")
f = solve_ion("F", -1, "aug-cc-pvqz")
ca_small = solve_ion("Ca", 2, "def2-tzvp")
f_small = solve_ion("F", -1, "aug-cc-pvtz")
for ion in (ca, f, ca_small, f_small):
    add_planar_density(ion)

N = 1200
step = d / N
z, phi = slab_potential(ca, f, 7, N)
mid = z.size // 2
assert abs(phi[-1]) < 1e-5           # equal vacuum levels on both sides
smooth = running_average(z, phi, d)
level = float(smooth(0.0))
formula = moment_level(ca["r2"], f["r2"])
assert abs(level - formula) < 1e-3   # quadrature error of the clouds

# ---------- harmonics in the central period ----------
inside = slice(mid - N // 2, mid + N // 2)
x, raw = z[inside], phi[inside]
raw_harmonics = np.fft.fft(raw) / N
left = np.fft.fft(smooth(x)) / N
largest = np.max(np.abs(raw_harmonics[1:6]))
left_largest = 2 * np.max(np.abs(left[1:N // 2]))
assert left_largest < 1e-5
ripples = {}
orders = np.arange(1, 6)
for fraction in (0.25, 0.5, 0.98):
    values = running_average(z, phi, fraction * d)(x)
    ripples[fraction] = np.ptp(values)
    measured = (np.fft.fft(values) / N)[1:6]
    predicted = raw_harmonics[1:6] * np.sinc(orders * fraction)
    assert np.max(np.abs(measured - predicted)) < 2e-4 * largest
    assert ripples[fraction] > 1e-2

# ---------- slope of the average, where it is not zero ----------
place = mid + int(round(3.4 * N))
delta = 2 * step
slope = (smooth(z[place] + delta) - smooth(z[place] - delta)) / (2 * delta)
slope_rule = (phi[place + N // 2] - phi[place - N // 2]) / d
assert abs(slope_rule) > 0.1
assert abs(slope / slope_rule - 1) < 1e-3

# ---------- flatness by depth ----------
flatness = [np.ptp(smooth(x + k * d)) for k in (3, 2, 1, 0)]
assert flatness[0] > 0.1 and flatness[3] < 1e-5

# ---------- coarse grid: N or N+1 equal weights ----------
stride = 25
coarse_n = N // stride
coarse = phi[mid - N:mid + N + 1:stride]
right_sum = np.convolve(coarse, np.ones(coarse_n) / coarse_n, "valid")
wrong_sum = np.convolve(coarse, np.ones(coarse_n + 1) / (coarse_n + 1), "valid")
assert np.ptp(right_sum) < 1e-4
assert abs(np.ptp(wrong_sum) - np.ptp(coarse) / (coarse_n + 1)) < 1e-4
alias = right_sum.mean() - level

# ---------- surface dipole moves the level, not the flatness ----------
moved = 4
z_m, phi_m = slab_potential(ca, f, 7, N, outward=moved)
smooth_m = running_average(z_m, phi_m, d)
dipole_shift = float(smooth_m(0.0)) - level
dipole_rule = 4 * np.pi * moved * step / area * VOLT
assert abs(dipole_shift - dipole_rule) < 1e-4
assert np.ptp(smooth_m(x)) < 1e-5

# ---------- convergence ----------
def central_level(*arguments):
    return float(running_average(*slab_potential(*arguments), d)(0.0))


basis_shift = level - central_level(ca_small, f_small, 7, N)
grid_shift = level - central_level(ca, f, 7, N // 2)
thick_shift = level - central_level(ca, f, 5, N)
assert abs(basis_shift) < 0.3
assert abs(grid_shift) < 5e-3 and abs(thick_shift) < 1e-3

# ---------- neglected: field on surface ions of the cut crystal ----------
side = lattice / np.sqrt(2)


def normal_field(height, site, trilayers):
    """Point-ion field along z at a lattice site; lateral sites modulo 3."""
    h, k = np.meshgrid(np.arange(-14, 15), np.arange(-14, 15))
    g = 4 * np.pi / (np.sqrt(3) * side) * np.sqrt(h * h + k * k - h * k)
    total = 0.0
    for m in trilayers:
        for q, level_z, lateral in ((2, m * d, m), (-1, (m + 0.25) * d, m + 1),
                                    (-1, (m - 0.25) * d, m - 1)):
            u = height - level_z
            if abs(u) > 1e-8:
                phase = np.cos(2 * np.pi * (h + k) * (site - lateral) / 3)
                total += q * np.sign(u) * np.sum(np.exp(-g * abs(u)) * phase)
    return 2 * np.pi / area * total


bulk_field = normal_field(d / 4, 1, range(-6, 7))
surface_field = normal_field(d / 4, 1, range(-6, 1))
assert abs(bulk_field) < 1e-4 * abs(surface_field)
i, j = np.meshgrid(np.arange(-150, 151), np.arange(-150, 151))
distance = side * np.sqrt((i * i + j * j + i * j).astype(float))
depolarizing = np.sum(distance[distance > 0]**-3)

cases = []
for label, sphere in (("free", None), ("loose", bond), ("tight", bond / 2)):
    ion = f_small if sphere is None else solve_ion("F", -1, "aug-cc-pvtz", sphere)
    probe = solve_ion("F", -1, "aug-cc-pvtz", sphere, 0.002)
    alpha = (probe["dipole"] - ion["dipole"]) / 0.002
    induced = alpha * surface_field / (1 + alpha * depolarizing)
    contraction = (moment_level(ca_small["r2"], ion["r2"])
                   - moment_level(ca_small["r2"], f_small["r2"]))
    cases.append((label, ion["r2"], alpha, contraction,
                  -4 * np.pi * induced / area * VOLT))
assert cases[0][1] > cases[1][1] > cases[2][1]
assert cases[0][2] > cases[1][2] > cases[2][2] > 0
expansion = moment_level(ca["r2"], f["r2"], 1.01) - formula

# ---------- output ----------
print(f"lattice constant (rough input)      {lattice*NM:.3f} nm")
print(f"repeat distance d                   {d*NM:.4f} nm")
print(f"F plane to Ca plane, d/4            {d*NM/4:.4f} nm")
print(f"surface cell area A                 {area*NM**2:.4f} nm^2")
print(f"volume per formula unit             {area*d*NM**3:.5f} nm^3")
print(f"grid points per d                   {N}")
print(f"sum <r^2> of Ca2+                   {ca['r2']*NM**2:.5f} nm^2")
print(f"sum <r^2> of F-                     {f['r2']*NM**2:.5f} nm^2")
print(f"raw potential, central min          {raw.min():.3f} V")
print(f"raw potential, central max          {raw.max():.3f} V")
for m in range(1, 5):
    print(f"raw harmonic m={m}, amplitude         {2*abs(raw_harmonics[m]):.4f} V")
print(f"largest harmonic after window d     {left_largest:.1e} V")
for fraction, ripple in ripples.items():
    print(f"peak-to-peak, window {fraction:.2f} d         {ripple:.4f} V")
for name, value in zip(("1 (outermost)", "2", "3", "4 (central)"), flatness):
    print(f"smoothed range, trilayer {name:13s} {value:.2e} V")
print(f"slope of average at z=3.4 d         {slope/NM:.4f} V/nm")
print(f"slope from end-point difference     {slope_rule/NM:.4f} V/nm")
print(f"level above vacuum, slab            {level:.4f} V")
print(f"level above vacuum, moment formula  {formula:.4f} V")
print(f"electron energy at the level        {-level:.4f} eV")
print(f"coarse grid, points per d           {coarse_n}")
print(f"ripple with N equal weights         {np.ptp(right_sum):.1e} V")
print(f"ripple with N+1 equal weights       {np.ptp(wrong_sum):.4f} V")
print(f"coarse-grid error of the level      {alias:.4f} V")
print(f"outer F planes moved outward by     {moved*step*NM:.5f} nm")
print(f"level shift, slab                   {dipole_shift:.4f} V")
print(f"level shift, dipole formula         {dipole_rule:.4f} V")
print(f"shift, triple- to quadruple-zeta    {basis_shift:.4f} V")
print(f"shift, 600 to 1200 points per d     {grid_shift:.1e} V")
print(f"shift, 5 to 7 trilayers             {thick_shift:.1e} V")
print(f"field on outermost F-, outward      {surface_field*VOLT/NM:.3f} V/nm")
print(f"same sum at a bulk F- site          {bulk_field*VOLT/NM:.1e} V/nm")
print(f"sphere radii, loose and tight       {bond*NM:.4f}, {bond*NM/2:.4f} nm")
for label, r2, alpha, contraction, polar in cases:
    print(f"{label:5s} F-: polarizability volume     {alpha*NM**3:.6f} nm^3")
    print(f"{label:5s} F-: contraction shift         {contraction:.3f} V")
    print(f"{label:5s} F-: surface polarization shift {polar:.3f} V")
print(f"shift for 1% larger lattice         {expansion:.3f} V")
print("ALL CHECKS PASSED")
```

Printed output:

```
lattice constant (rough input)      0.546 nm
repeat distance d                   0.3152 nm
F plane to Ca plane, d/4            0.0788 nm
surface cell area A                 0.1291 nm^2
volume per formula unit             0.04069 nm^3
grid points per d                   1200
sum <r^2> of Ca2+                   0.04322 nm^2
sum <r^2> of F-                     0.04475 nm^2
raw potential, central min          2.334 V
raw potential, central max          37.012 V
raw harmonic m=1, amplitude         9.9839 V
raw harmonic m=2, amplitude         0.1765 V
raw harmonic m=3, amplitude         2.8562 V
raw harmonic m=4, amplitude         3.7162 V
largest harmonic after window d     3.5e-12 V
peak-to-peak, window 0.25 d         19.1753 V
peak-to-peak, window 0.50 d         11.7275 V
peak-to-peak, window 0.98 d         0.6659 V
smoothed range, trilayer 1 (outermost) 6.27e+00 V
smoothed range, trilayer 2             1.31e-03 V
smoothed range, trilayer 3             2.43e-08 V
smoothed range, trilayer 4 (central)   1.17e-11 V
slope of average at z=3.4 d         -51.4334 V/nm
slope from end-point difference     -51.4310 V/nm
level above vacuum, slab            12.5970 V
level above vacuum, moment formula  12.5970 V
electron energy at the level        -12.5970 eV
coarse grid, points per d           48
ripple with N equal weights         1.3e-11 V
ripple with N+1 equal weights       0.7077 V
coarse-grid error of the level      0.0603 V
outer F planes moved outward by     0.00105 nm
level shift, slab                   0.1473 V
level shift, dipole formula         0.1473 V
shift, triple- to quadruple-zeta    -0.0080 V
shift, 600 to 1200 points per d     1.4e-05 V
shift, 5 to 7 trilayers             1.4e-09 V
field on outermost F-, outward      19.940 V/nm
same sum at a bulk F- site          3.0e-08 V/nm
sphere radii, loose and tight       0.2364, 0.1182 nm
free  F-: polarizability volume     0.001051 nm^3
free  F-: contraction shift         0.000 V
free  F-: surface polarization shift -1.699 V
loose F-: polarizability volume     0.001039 nm^3
loose F-: contraction shift         -0.042 V
loose F-: surface polarization shift -1.683 V
tight F-: polarizability volume     0.000815 nm^3
tight F-: contraction shift         -0.617 V
tight F-: surface polarization shift -1.369 V
shift for 1% larger lattice         -0.317 V
ALL CHECKS PASSED
```
